# Finite-Momentum Ground State of the Antiadiabatic Peierls Polaron: verification in Python

```python
"""
Result under test: one electron on a chain with Peierls coupling
  H = -t sum(c+_{l+1} c_l + h.c.) + omega sum b+_l b_l
      + g sum(c+_{l+1} c_l + h.c.)(x_l - x_{l+1}),   x_l = b_l + b+_l.
For omega/t -> infinity at fixed r = g^2/(omega t) the polaron band is
  E(k) = -2 t cos k - 4 g^2/omega + (2 g^2/omega) cos 2k,
so the minimum leaves k = 0 at r = 1/4 and then sits at cos k = 1/(4 r).
Symbols: t hopping, omega phonon energy, g coupling, k total crystal
momentum times lattice constant. Tests use t = 1; the example uses eV.
The reference is diagonalization at fixed k on the infinite chain, with
phonons stored relative to the electron, limited in number and distance.
"""
from itertools import combinations_with_replacement
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import eigsh


class PolaronBasis:
    """Hop l -> l+1 couples to near*x_l + far*x_{l+1}."""

    def __init__(self, reach=4, max_phonons=4, near=1.0, far=-1.0):
        width = 2 * reach + 1
        states = []
        for number in range(max_phonons + 1):
            for places in combinations_with_replacement(range(width), number):
                occupation = [0] * width
                for place in places:
                    occupation[place] += 1
                states.append(tuple(occupation))
        index = {state: i for i, state in enumerate(states)}
        self.size = len(states)
        self.phonons = np.array([sum(s) for s in states], dtype=float)
        bare, coupled = [], []

        def add(target, occupation, column, value):
            # after the hop all phonons lie one site further left
            if occupation[0] == 0:
                row = index.get(tuple(occupation[1:]) + (0,))
                if row is not None:
                    target.append((row, column, value))

        for column, state in enumerate(states):
            add(bare, state, column, 1.0)
            for site, weight in ((reach, near), (reach + 1, far)):
                for step in (1, -1):
                    new_number = state[site] + step
                    if new_number < 0 or weight == 0:
                        continue
                    new = list(state)
                    new[site] = new_number
                    value = weight * np.sqrt(max(state[site], new_number))
                    add(coupled, new, column, value)
        self.bare = self.to_matrix(bare)
        self.coupled = self.to_matrix(coupled)

    def to_matrix(self, entries):
        rows, columns, values = zip(*entries)
        return csr_matrix((values, (rows, columns)),
                          shape=(self.size, self.size))

    def ground(self, k, t, omega, g):
        right = np.exp(-1j * k) * (-t * self.bare + g * self.coupled)
        h = (diags(omega * self.phonons) + right + right.conj().T).tocsr()
        start = np.full(self.size, 1e-3, dtype=complex)
        start[0] = 1.0
        values, vectors = eigsh(h, k=1, which="SA", v0=start, tol=0)
        mean_number = np.sum(self.phonons * np.abs(vectors[:, 0]) ** 2)
        return float(values[0]), float(mean_number)

    def energy(self, k, t, omega, g):
        return self.ground(k, t, omega, g)[0]

    def curvature(self, k, t, omega, g, h=0.05):
        f = [self.energy(k + j * h, t, omega, g) for j in (-2, -1, 0, 1, 2)]
        return (-f[0] + 16*f[1] - 30*f[2] + 16*f[3] - f[4]) / (12 * h**2)

    def minimum(self, t, omega, g):
        found = minimize_scalar(lambda k: self.energy(k, t, omega, g),
                                bounds=(0, np.pi), method="bounded",
                                options={"xatol": 1e-6})
        return float(found.x)

    def critical_ratio(self, omega_over_t):
        return brentq(lambda r: self.curvature(
            0.0, 1.0, omega_over_t, np.sqrt(r * omega_over_t)),
            0.2, 0.35, xtol=1e-8)


def band_limit(k, t, omega, g):
    return (-2*t*np.cos(k) - 4*g**2/omega + 2*g**2/omega*np.cos(2*k))


def band_next(k, t, omega, g):
    s = 4 - 2*np.cos(2*k)
    return (band_limit(k, t, omega, g) + 2*t*g**2/omega**2*np.cos(k)*s
            + g**4/omega**3*(s**2 - 4*s + 1))


# Operator sums, from explicit matrices on a ring
n = 12
shift = np.roll(np.eye(n), 1, axis=0)
unit = np.eye(n)
hopping = -(shift + shift.T)
A = []
for l in range(n):
    u = unit[(l + 1) % n] - unit[(l - 1) % n]
    A.append(np.outer(unit[l], u) + np.outer(u, unit[l]))
S = sum(a @ a for a in A)
assert np.allclose(S, 4*unit - shift @ shift - shift.T @ shift.T)
assert np.allclose(sum(a @ hopping @ a for a in A), 0)
assert np.allclose(sum(a @ b @ b @ a for a in A for b in A), 4*S + 2*unit)
assert np.allclose(sum(a @ b @ a @ b for a in A for b in A), 4*S - 4*unit)

basis = PolaronBasis()

# Band: the error of the limit falls as 1/omega, of the next order as its square
momenta = (0.0, 0.6, 1.2, 2.0, np.pi)
errors = {}
for big in (200.0, 400.0):
    coupling = np.sqrt(0.45 * big)
    exact = np.array([basis.energy(k, 1.0, big, coupling) for k in momenta])
    errors[big] = [np.max(np.abs(exact - band(np.array(momenta), 1.0, big,
                   coupling))) for band in (band_limit, band_next)]
ratio_limit = errors[200.0][0] / errors[400.0][0]
ratio_next = errors[200.0][1] / errors[400.0][1]
assert abs(ratio_limit - 2) < 0.1, ratio_limit
assert abs(ratio_next - 4) < 0.3, ratio_next

# Threshold from vanishing curvature, extrapolated to infinite phonon energy
omegas = np.array([40.0, 80.0, 160.0])
thresholds = np.array([basis.critical_ratio(w) for w in omegas])
_, slope, intercept = np.polyfit(1 / omegas, thresholds, 2)
assert abs(intercept - 0.25) < 3e-4, intercept
assert abs(slope - 0.375) < 0.02, slope

# Position of the minimum, well depth, curvature and phonon number
large = 2000.0
for r in (0.26, 0.30, 0.60, 2.0):
    k_found = basis.minimum(1.0, large, np.sqrt(r * large))
    assert abs(np.cos(k_found) - 1/(4*r)) < 0.005, (r, k_found)
grid = 2 * np.pi * np.arange(8) / 8
below = [basis.energy(k, 1.0, large, np.sqrt(0.20 * large)) for k in grid]
assert np.argmin(below) == 0
r = 0.45
g_large = np.sqrt(r * large)
k_large = basis.minimum(1.0, large, g_large)
e_large, n_large = basis.ground(k_large, 1.0, large, g_large)
depth_large = basis.energy(0.0, 1.0, large, g_large) - e_large
assert abs(depth_large - (4*r - 1)**2/(4*r)) < 0.005
assert abs(basis.curvature(k_large, 1.0, large, g_large)
           - (8*r - 1/(2*r))) < 0.03
cloud = g_large**2 * (4 - 2*np.cos(2*k_large)) / large**2
assert abs(n_large/cloud - 1) < 0.01

# Cause: the two-site term follows the product of the two coupling signs
controls = {}
for name, near, far in (("opposite", 1.0, -1.0), ("equal", 1.0, 1.0),
                        ("separate", np.sqrt(2), 0.0)):
    model = PolaronBasis(3, 3, near, far)
    energies = np.array([model.energy(k, 1.0, large, g_large) for k in grid])
    second = np.mean(2 * energies * np.cos(2 * grid))
    assert abs(second + 2*near*far*r) < 0.01, (name, second)
    assert (np.argmin(energies) != 0) == (name == "opposite")
    controls[name] = second / 2

# Worked example, energies in eV and length in angstrom
t, omega, g, a = 0.01, 0.2, 0.03, 4.0
r = g**2 / (omega * t)
k_limit = np.arccos(1 / (4*r))
k_next = minimize_scalar(lambda k: band_next(k, t, omega, g),
                         bounds=(0, np.pi), method="bounded").x
k_diag = basis.minimum(t, omega, g)
e_diag, n_diag = basis.ground(k_diag, t, omega, g)
e_zero = basis.energy(0.0, t, omega, g)
depth_limit = t * (4*r - 1)**2 / (4*r)
depth_diag = e_zero - e_diag
larger_basis = PolaronBasis(5, 5)
basis_change = abs(larger_basis.energy(k_diag, t, omega, g) - e_diag)
assert basis_change < 1e-4 * t, basis_change
r_diag = basis.critical_ratio(omega / t)
r_next = 0.25 + 0.375 * t / omega
curv_limit = t * (8*r - 1/(2*r))
curv_diag = basis.curvature(k_diag, t, omega, g)
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e20
mass_limit = hbar2_over_m / (a**2 * curv_limit)
mass_diag = hbar2_over_m / (a**2 * curv_diag)
n_limit = g**2 * (4 - 2*np.cos(2*k_limit)) / omega**2

# Neglected effects: temperature, phonon dispersion, nonlinear hopping
k_boltzmann = const.k / const.e
thermal = k_boltzmann * 300.0
w = 0.004
phonon_matrix = omega*unit + w*(shift + shift.T)
inverse = np.linalg.inv(phonon_matrix)
exchange = -g**2 * sum(inverse[i, j] * A[i] @ A[j]
                       for i in range(n) for j in range(n))
dispersion_factor = exchange[0, 2] / (g**2 / omega)
assert abs(dispersion_factor - (1 + 2*w/omega)) < 10*(w/omega)**2
ladder = np.diag(np.sqrt(np.arange(1, 40)), 1)
positions, modes = np.linalg.eigh(ladder + ladder.T)
weights = modes[0]**2
enhancement = (np.sum(weights*np.exp(g/t*positions))
               * np.sum(weights*np.exp(-g/t*positions)))
assert abs(enhancement/np.exp(g**2/t**2) - 1) < 1e-6
spread = np.sqrt(2 * g**2 * np.sum(weights * positions**2))
assert abs(spread - np.sqrt(2)*g) < 1e-10

print("TESTS (t = 1, dimensionless)")
print(f"limit band: error ratio on doubling omega = {ratio_limit:.3f}")
print(f"next-order band: same error ratio = {ratio_next:.3f}")
for w_t, value in zip(omegas, thresholds):
    print(f"critical r at omega/t = {w_t:.0f}: {value:.5f}")
print(f"extrapolated critical r = {intercept:.5f}")
print(f"slope of critical r in t/omega = {slope:.4f}")
print("two-site amplitude / t at r = 0.45, omega/t = 2000:")
for name, value in controls.items():
    print(f"  {name} coupling: {value:.4f}")
print("EXAMPLE")
print(f"t = {t:.3f} eV, omega = {omega:.3f} eV, g = {g:.3f} eV")
print(f"lattice constant = {a:.1f} angstrom")
print(f"omega/t = {omega/t:.1f}, r = {r:.4f}")
print(f"two-site amplitude g^2/omega = {g**2/omega:.5f} eV")
print(f"level shift -4g^2/omega = {-4*g**2/omega:.5f} eV")
print(f"critical r: limit {0.25:.4f}, next order {r_next:.4f}")
print(f"critical r: diagonalization {r_diag:.4f}")
print(f"critical g: limit {np.sqrt(0.25*omega*t):.5f} eV")
print(f"critical g: diagonalization {np.sqrt(r_diag*omega*t):.5f} eV")
print(f"cos k*: limit {np.cos(k_limit):.4f}, next {np.cos(k_next):.4f}")
print(f"cos k*: diagonalization {np.cos(k_diag):.4f}")
print(f"k*: limit {k_limit:.4f} rad, next order {k_next:.4f} rad")
print(f"k*: diagonalization {k_diag:.4f} rad")
print(f"k*/a: limit {k_limit/a:.4f} 1/angstrom")
print(f"k*/a: diagonalization {k_diag/a:.4f} 1/angstrom")
print(f"E(0): limit {band_limit(0, t, omega, g):.6f} eV")
print(f"E(0): diagonalization {e_zero:.6f} eV")
print(f"E(k*): limit {band_limit(k_limit, t, omega, g):.6f} eV")
print(f"E(k*): diagonalization {e_diag:.6f} eV")
print(f"well depth: limit {depth_limit:.6f} eV")
print(f"well depth: diagonalization {depth_diag:.6f} eV")
print(f"curvature at k*: limit {curv_limit:.5f} eV")
print(f"curvature at k*: diagonalization {curv_diag:.5f} eV")
print(f"hbar^2/m_e = {hbar2_over_m:.4f} eV angstrom^2")
print(f"mass at k*: limit {mass_limit:.2f} m_e")
print(f"mass at k*: diagonalization {mass_diag:.2f} m_e")
print(f"phonon number: limit {n_limit:.4f}, diag. {n_diag:.4f}")
print(f"energy change in larger basis = {basis_change:.1e} eV")
print("NEGLECTED EFFECTS")
print(f"well depth / k_B (diagonalization) = {depth_diag/k_boltzmann:.1f} K")
print(f"k_B T at 300 K = {thermal:.5f} eV")
print(f"Boltzmann factor of depth, 300 K = {np.exp(-depth_diag/thermal):.3f}")
print(f"phonon occupation, 300 K = {1/np.expm1(omega/thermal):.2e}")
print(f"phonon hopping w = {w:.4f} eV: two-site factor "
      f"{dispersion_factor:.4f}")
print(f"zero-point spread of bond hopping = {spread:.5f} eV")
print(f"spread / t = {spread/t:.3f}")
print(f"mean-hopping factor, exponential overlap = {enhancement:.0f}")
print("PASS")
```

Output:

```
TESTS (t = 1, dimensionless)
limit band: error ratio on doubling omega = 1.980
next-order band: same error ratio = 3.950
critical r at omega/t = 40: 0.25903
critical r at omega/t = 80: 0.25460
critical r at omega/t = 160: 0.25232
extrapolated critical r = 0.25000
slope of critical r in t/omega = 0.3741
two-site amplitude / t at r = 0.45, omega/t = 2000:
  opposite coupling: 0.4496
  equal coupling: -0.4496
  separate coupling: 0.0000
EXAMPLE
t = 0.010 eV, omega = 0.200 eV, g = 0.030 eV
lattice constant = 4.0 angstrom
omega/t = 20.0, r = 0.4500
two-site amplitude g^2/omega = 0.00450 eV
level shift -4g^2/omega = -0.01800 eV
critical r: limit 0.2500, next order 0.2687
critical r: diagonalization 0.2675
critical g: limit 0.02236 eV
critical g: diagonalization 0.02313 eV
cos k*: limit 0.5556, next 0.6044
cos k*: diagonalization 0.5909
k*: limit 0.9818 rad, next order 0.9218 rad
k*: diagonalization 0.9386 rad
k*/a: limit 0.2454 1/angstrom
k*/a: diagonalization 0.2347 1/angstrom
E(0): limit -0.029000 eV
E(0): diagonalization -0.028449 eV
E(k*): limit -0.032556 eV
E(k*): diagonalization -0.031157 eV
well depth: limit 0.003556 eV
well depth: diagonalization 0.002707 eV
curvature at k*: limit 0.02489 eV
curvature at k*: diagonalization 0.02005 eV
hbar^2/m_e = 7.6200 eV angstrom^2
mass at k*: limit 19.13 m_e
mass at k*: diagonalization 23.76 m_e
phonon number: limit 0.1072, diag. 0.0894
energy change in larger basis = 2.3e-08 eV
NEGLECTED EFFECTS
well depth / k_B (diagonalization) = 31.4 K
k_B T at 300 K = 0.02585 eV
Boltzmann factor of depth, 300 K = 0.901
phonon occupation, 300 K = 4.37e-04
phonon hopping w = 0.0040 eV: two-site factor 1.0412
zero-point spread of bond hopping = 0.04243 eV
spread / t = 4.243
mean-hopping factor, exponential overlap = 8103
PASS
```
